# Quantum capacitance behind a 1 nm equivalent-oxide gate: a program that tests the result

```python
# Result under test: a gate insulator of capacitance Cox in front of a 2D
# electron sheet (one spin-degenerate parabolic subband, mass m, T = 0) has
#   1/C = 1/Cox + 1/Cq,  Cq = e^2 m/(pi hbar^2),
# so C lies below Cox by the fraction r = Cox/(Cox+Cq), about 13 percent for
# m = 0.34 m0 and 1 nm equivalent oxide thickness.
# Working units: eV and nm. An inverse capacitance is held as e^2/C in eV nm^2.
# D: density of states (1/(eV nm^2)); n: sheet density (1/nm^2); mu: chemical
# potential; L: film thickness. Effects outside the model are sized as well.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j1
from scipy.stats import norm

mass = 0.34
eot = 1.0
k_sio2 = 3.9
k_high = 20.0
k_film = 12.0
L_film = 3.0
n0 = 0.1                      # 1/nm^2, equal to 1e13 cm^-2
temp = 300.0
mobility = 15.0               # cm^2/Vs
gap = 3.1                     # eV

e = sc.e
hb2m = sc.hbar**2 / (mass * sc.m_e) / e * 1e18     # hbar^2/m, eV nm^2
e2eps0 = e / sc.epsilon_0 * 1e9                    # e^2/eps0, eV nm
kT = sc.k * temp / e
to_uF = e * 1e14 * 1e6                             # e^2/C -> C in uF/cm^2
a0 = sc.physical_constants['Bohr radius'][0] * 1e9

D = 1 / (np.pi * hb2m)
inv_ox = e2eps0 * eot / k_sio2
inv_q = 1 / D
EF = n0 / D


def reduction(extra):
    """Fractional loss when 'extra' is added to the inverse capacitance."""
    return extra / (inv_ox + extra)


r = reduction(inv_q)
t_q = k_sio2 * a0 / (4 * mass)
assert abs(t_q / (eot + t_q) - r) < 1e-7

# Explicit box states: count them, then minimise the total energy at fixed bias
box = 1000.0
idx = np.arange(-180, 181)
sq = (idx[:, None]**2 + idx[None, :]**2).ravel()
sq = np.sort(sq[sq <= 180**2])
levels = np.repeat(0.5 * hb2m * (2 * np.pi / box)**2 * sq, 2)
D_count = np.searchsorted(levels, 0.1) / box**2 / 0.1
assert abs(D_count / D - 1) < 2e-3
number = np.arange(1, len(levels) + 1)
energy = np.cumsum(levels) + inv_ox * number**2 / (2 * box**2)
bias = (0.3, 0.7)
filled = [number[np.argmin(energy - v * number)] for v in bias]
assert max(filled) < len(levels) - 1000
inv_count = (bias[1] - bias[0]) * box**2 / (filled[1] - filled[0])
r_count = 1 - inv_ox / inv_count
assert abs(r_count - r) < 1.5e-3      # shell structure of the finite box


def film(n, L, thermal, points=200):
    """Self-consistent film: gate side at z=0, zero field at z=L."""
    h = L / (points + 1)
    hop = 0.5 * hb2m / h**2
    U = np.zeros(points)
    for _ in range(600):
        E, psi = eigh_tridiagonal(2 * hop + U, -hop * np.ones(points - 1),
                                  select='i', select_range=(0, 3))

        def occ(mu):
            if thermal == 0:
                return D * np.maximum(mu - E, 0)
            return D * thermal * np.logaddexp(0, (mu - E) / thermal)

        mu = brentq(lambda x: occ(x).sum() - n, E[0] - 1, E[0] + 2,
                    xtol=1e-13)
        share = occ(mu)
        g = psi**2 @ (share / share.sum())
        beyond = np.cumsum(g[::-1])[::-1]
        new = e2eps0 / k_film * n * h * np.cumsum(beyond)
        change = np.max(np.abs(new - U))
        U = U + 0.5 * (new - U)
        if change < 1e-10:
            return mu, E
    raise AssertionError('film calculation did not converge')


def film_inverse(n, L, thermal):
    d = 0.05 * n
    return (film(n + d, L, thermal)[0] - film(n - d, L, thermal)[0]) / (2 * d)


# Vanishing thickness recovers the sheet; low density gives the frozen shape
r_thin = reduction(film_inverse(n0, 0.02, 0.0))
assert abs(r_thin - r) < 3e-3         # remaining film term is about 0.002
shape = 1 / 3 + 5 / (8 * np.pi**2)
inv_frozen = e2eps0 / k_film * L_film * shape
inv_low = film_inverse(1e-3, L_film, 0.0) - inv_q
assert abs(inv_low / inv_frozen - 1) < 1e-2
inv_full0 = film_inverse(n0, L_film, 0.0)
inv_fullT = film_inverse(n0, L_film, kT)
E_film = film(n0, L_film, 0.0)[1]
subband_gap = E_film[1] - E_film[0]
assert subband_gap > EF               # one subband only at T = 0
inv_relaxed = inv_full0 - inv_q

# Temperature: closed form against quadrature of the Fermi function
thermal_factor = 1 - np.exp(-n0 / (D * kT))


def density_T(mu):
    return quad(lambda x: D / (np.exp((x - mu) / kT) + 1), 0, 1.5,
                epsabs=1e-12, limit=200)[0]


mu_T = brentq(lambda x: density_T(x) - n0, -0.3, 0.4)
slope_T = (density_T(mu_T + 1e-3) - density_T(mu_T - 1e-3)) / 2e-3
assert abs(slope_T / (D * thermal_factor) - 1) < 1e-3
r_T = reduction(inv_q / thermal_factor)

# Exchange: momentum-space self-energy at the Fermi circle, with form factor
coul = e2eps0 / (4 * np.pi * k_film)
node, weight = np.polynomial.legendre.leggauss(40)
theta = (node + 1) * np.pi / 4
w_theta = weight * np.pi / 4
z = (np.arange(150) + 0.5) / 150 * L_film
gz = np.sin(np.pi * z / L_film)**2
gz /= gz.sum()
dist = np.abs(z[:, None] - z[None, :])


def mu_exchange(n, thick):
    kF = np.sqrt(2 * np.pi * n)
    form = np.ones_like(theta)
    if thick:
        form = np.array([gz @ np.exp(-2 * kF * np.cos(t) * dist) @ gz
                         for t in theta])
    return -coul / np.pi * 2 * kF * np.sum(w_theta * form * theta
                                           * np.sin(theta))


def slope_exchange(thick):
    d = 0.01 * n0
    return (mu_exchange(n0 + d, thick) - mu_exchange(n0 - d, thick)) / (2 * d)


x_sheet = -coul * np.sqrt(2 / (np.pi * n0))
assert abs(slope_exchange(False) / x_sheet - 1) < 1e-3
# the same from the real-space exchange hole and a second energy difference
hole = quad(lambda x: (j1(x) / x)**2, 1e-9, 200, limit=1000)[0]


def energy_exchange(n):
    return -coul * n * 2 * np.pi * n / np.sqrt(2 * np.pi * n) * hole


d = 0.01 * n0
x_hole = (energy_exchange(n0 + d) - 2 * energy_exchange(n0)
          + energy_exchange(n0 - d)) / d**2
assert abs(x_hole / x_sheet - 1) < 2e-3
x_film = slope_exchange(True)
r_xsheet = reduction(inv_q + x_sheet)
r_xfilm = reduction(inv_q + x_film)

# Disorder: Gaussian smearing of the band edge, rms width hbar/(2 tau)
tau = mass * sc.m_e * mobility * 1e-4 / e
sigma = sc.hbar / (2 * tau) / e
kFl = 2 * EF * e * tau / sc.hbar


def density_smeared(mu):
    x = mu / sigma
    return D * sigma * (x * norm.cdf(x) + norm.pdf(x))


mu_s = brentq(lambda x: density_smeared(x) - n0, -1, 1)
check = quad(lambda x: D * norm.cdf(x / sigma), -10 * sigma, mu_s)[0]
assert abs(check / n0 - 1) < 1e-6
smear_factor = norm.cdf(mu_s / sigma)
r_smear = reduction(inv_q / smear_factor)

# Nonparabolic band E(1+alpha E) = gamma, two-band estimate of alpha
alpha = (1 - mass)**2 / gap
E1 = 0.5 * hb2m * (np.pi / L_film)**2
np_factor = np.sqrt(1 + 4 * alpha * (E1 + EF))


def band(n):
    gamma = E1 + n / D
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


slope_np = (band(n0 * 1.001) - band(n0 * 0.999)) / (0.002 * n0)
assert abs(slope_np * D * np_factor - 1) < 1e-5
r_np = reduction(inv_q / np_factor)

# Insulator field and WKB leakage from the film to the gate
v_ox = inv_ox * n0
t_high = eot * k_high / k_sio2
field_high = v_ox / t_high * 10       # V/nm -> MV/cm
field_sio2 = v_ox / eot * 10
attempt = E1 * e / (np.pi * sc.hbar)


def leakage(barrier, m_ins, t):
    pre = np.sqrt(2 * m_ins * sc.m_e * e) / sc.hbar * 1e-9
    action = quad(lambda x: pre * np.sqrt(barrier - v_ox * x / t), 0, t)[0]
    closed = pre * t / v_ox * 2 / 3 * (barrier**1.5 - (barrier - v_ox)**1.5)
    assert abs(action / closed - 1) < 1e-8
    return e * n0 * 1e14 * attempt * np.exp(-2 * action)


bar_high, m_high, bar_sio2, m_sio2 = 2.0, 0.2, 3.2, 0.4
J_high = leakage(bar_high, m_high, t_high)
J_sio2 = leakage(bar_sio2, m_sio2, eot)
C_sheet = to_uF / (inv_ox + inv_q)
omegaC = 2 * np.pi * 1e6 * C_sheet * 1e-6

# The finite film thickness is the largest single correction
r_film = reduction(inv_full0)
others = [r_T, r_xsheet, r_xfilm, r_smear, r_np]
assert r_film - r > max(abs(x - r) for x in others)
assert 0.125 < r < 0.135

print(f"mass {mass} m0; EOT {eot} nm; oxide permittivity {k_sio2}")
print(f"film: L {L_film} nm, permittivity {k_film}, gap {gap} eV")
print(f"density {n0*1e14:.2e} cm^-2; mobility {mobility} cm2/Vs")
print(f"temperature of use {temp} K; kT {kT:.5f} eV")
print(f"density of states D {D*1e14:.4e} 1/(eV cm2)")
print(f"D from counted box states {D_count*1e14:.4e} 1/(eV cm2)")
print(f"Fermi energy {EF:.4f} eV")
print(f"Cox {to_uF/inv_ox:.4f} uF/cm2")
print(f"Cq {to_uF/inv_q:.3f} uF/cm2")
print(f"C of sheet and oxide {C_sheet:.4f} uF/cm2")
print(f"Bohr radius {a0:.6f} nm; t_q {t_q:.4f} nm")
print(f"REDUCTION r {100*r:.2f} percent")
print(f"r from box-state energy minimum {100*r_count:.2f} percent")
print(f"r from 0.02 nm self-consistent film {100*r_thin:.2f} percent")
print(f"film shape factor {shape:.4f}")
print(f"frozen film capacitance {to_uF/inv_frozen:.3f} uF/cm2")
print(f"low-density numerical/frozen ratio {inv_low/inv_frozen:.4f}")
print(f"relaxed film capacitance {to_uF/inv_relaxed:.3f} uF/cm2")
print(f"total C, 3 nm film, T=0 {to_uF/(inv_ox+inv_full0):.4f} uF/cm2")
print(f"total reduction, film, T=0 {100*r_film:.2f} percent")
print(f"total reduction, film, 300 K {100*reduction(inv_fullT):.2f} percent")
print(f"DOS share of 1/C, film, T=0 "
      f"{100*inv_q/(inv_ox+inv_full0):.2f} percent")
print(f"subband gap in film {subband_gap:.4f} eV")
print(f"300 K factor on Cq {thermal_factor:.4f}")
print(f"sheet r at 300 K {100*r_T:.2f} percent")
print(f"1/D {inv_q:.4f} eV nm2")
print(f"exchange dmu/dn: sheet {x_sheet:.4f}, film {x_film:.4f} eV nm2")
print(f"r with exchange: sheet {100*r_xsheet:.2f}, "
      f"film form factor {100*r_xfilm:.2f} percent")
print(f"scattering time {tau*1e15:.3f} fs; kF*mean free path {kFl:.3f}")
print(f"smearing width {sigma:.4f} eV; factor on Cq {smear_factor:.4f}")
print(f"r with smearing {100*r_smear:.2f} percent")
print(f"alpha {alpha:.4f} 1/eV; empty-well E1 {E1:.4f} eV")
print(f"nonparabolic factor {np_factor:.4f}; r {100*r_np:.2f} percent")
print(f"insulator voltage {v_ox:.4f} V")
print(f"high-k: permittivity {k_high}, thickness {t_high:.3f} nm")
print(f"field: high-k {field_high:.3f}, SiO2 {field_sio2:.3f} MV/cm")
print(f"high-k barrier {bar_high} eV, tunnelling mass {m_high} m0")
print(f"SiO2 barrier {bar_sio2} eV, tunnelling mass {m_sio2} m0")
print(f"attempt rate {attempt:.3e} 1/s")
print(f"leakage: high-k {J_high:.1e}, SiO2 {J_sio2:.1e} A/cm2")
print(f"(J/V)/(omega C) at 1 MHz: high-k {J_high/v_ox/omegaC:.1e}, "
      f"SiO2 {J_sio2/v_ox/omegaC:.1e}")
print("checks complete")
```

Printed output:

```
mass 0.34 m0; EOT 1.0 nm; oxide permittivity 3.9
film: L 3.0 nm, permittivity 12.0, gap 3.1 eV
density 1.00e+13 cm^-2; mobility 15.0 cm2/Vs
temperature of use 300.0 K; kT 0.02585 eV
density of states D 1.4203e+14 1/(eV cm2)
D from counted box states 1.4208e+14 1/(eV cm2)
Fermi energy 0.0704 eV
Cox 3.4531 uF/cm2
Cq 22.756 uF/cm2
C of sheet and oxide 2.9982 uF/cm2
Bohr radius 0.052918 nm; t_q 0.1517 nm
REDUCTION r 13.18 percent
r from box-state energy minimum 13.17 percent
r from 0.02 nm self-consistent film 13.37 percent
film shape factor 0.3967
frozen film capacitance 8.929 uF/cm2
low-density numerical/frozen ratio 0.9984
relaxed film capacitance 10.352 uF/cm2
total C, 3 nm film, T=0 2.3248 uF/cm2
total reduction, film, T=0 32.67 percent
total reduction, film, 300 K 33.16 percent
DOS share of 1/C, film, T=0 10.22 percent
subband gap in film 0.3595 eV
300 K factor on Cq 0.9344
sheet r at 300 K 13.97 percent
1/D 0.7041 eV nm2
exchange dmu/dn: sheet -0.3028, film -0.1637 eV nm2
r with exchange: sheet 7.96, film form factor 10.43 percent
scattering time 2.900 fs; kF*mean free path 0.620
smearing width 0.1135 eV; factor on Cq 0.6497
r with smearing 18.93 percent
alpha 0.1405 1/eV; empty-well E1 0.1229 eV
nonparabolic factor 1.0529; r 12.60 percent
insulator voltage 0.4640 V
high-k: permittivity 20.0, thickness 5.128 nm
field: high-k 0.905, SiO2 4.640 MV/cm
high-k barrier 2.0 eV, tunnelling mass 0.2 m0
SiO2 barrier 3.2 eV, tunnelling mass 0.4 m0
attempt rate 5.943e+13 1/s
leakage: high-k 2.6e-06, SiO2 1.4e+03 A/cm2
(J/V)/(omega C) at 1 MHz: high-k 3.0e-07, SiO2 1.5e+02
checks complete
```
